# Why silyl groups flatten amines: delocalisation against silyl–silyl repulsion: verification in Python

```python
"""Why do silyl groups flatten amines?  RHF/6-31G* with density fitting.

Result under test: the pyramidalisation energy dE(t) = E(t) - E(0) splits into
  dE(t) = dE_loc(t) + [E_del(0) - E_del(t)],
where E_loc is the lowest energy of a determinant whose occupied space contains
a valence orbital built from nitrogen functions only, and E_del = E_loc - E.
In N(SiH3)3 at 18 degrees this orbital is no longer the lone pair (p_z weight
0.12), so the split there does not isolate lone-pair delocalisation.
Coulomb energies between whole silyl groups are computed along the same scan.
  t    : tilt of each N-X bond out of the plane (degrees)
  q    : net charge of one silyl group (units of e)
  r    : N-Si distance; three charges q repel with sqrt(3) q^2/(4 pi eps0 r cos t)
Positive dE means that the planar form lies below the form with tilt t; the
minimum may still lie at a smaller tilt.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, null_space
from pyscf import gto, scf, lib
from pyscf.mp import dfmp2

lib.num_threads(1)
KJ = const.physical_constants["Hartree energy"][0] * const.N_A / 1000
N_BOND = {"H": 1.00, "C": 1.45, "Si": 1.73}      # angstrom, chosen inputs
H_BOND = {"C": 1.09, "Si": 1.48}                 # angstrom, chosen inputs
TILT = 18.0


def build_amine(substituents, tilt_deg):
    """Atoms and group numbers; group 0 is nitrogen."""
    tilt = np.radians(tilt_deg)
    phis = np.radians([0.0, 120.0, 240.0])
    axes = [np.array([np.cos(p) * np.cos(tilt), np.sin(p) * np.cos(tilt),
                      -np.sin(tilt)]) for p in phis]
    atoms, groups = [("N", np.zeros(3))], [0]
    for k, element in enumerate(substituents):
        axis = axes[k]
        centre = N_BOND[element] * axis
        atoms.append((element, centre))
        groups.append(k + 1)
        if element == "H":
            continue
        e1 = np.array([-np.sin(phis[k]), np.cos(phis[k]), 0.0])
        e2 = np.cross(axis, e1)
        neighbour = axes[(k + 1) % 3]
        turn = -np.arctan2(neighbour @ e2, neighbour @ e1)
        for j in range(3):
            w = turn + 2 * np.pi * j / 3
            direction = axis / 3 + np.sqrt(8) / 3 * (np.cos(w) * e1
                                                     + np.sin(w) * e2)
            atoms.append(("H", centre + H_BOND[element] * direction))
            groups.append(k + 1)
    return atoms, np.array(groups)


class Amine:
    def __init__(self, substituents, tilt_deg):
        atoms, self.groups = build_amine(substituents, tilt_deg)
        self.mol = gto.M(atom=[(s, tuple(x)) for s, x in atoms],
                         basis="6-31g*", unit="Angstrom", verbose=0)
        self.mf = scf.RHF(self.mol).density_fit(
            auxbasis="def2-universal-jkfit")
        self.mf.conv_tol = 1e-9
        self.mf.kernel()
        assert self.mf.converged
        self.energy = self.mf.e_tot
        self.overlap = self.mf.get_ovlp()
        self.hcore = self.mf.get_hcore()
        val, vec = np.linalg.eigh(self.overlap)
        self.half = (vec * np.sqrt(val)) @ vec.T
        self.inv_half = (vec / np.sqrt(val)) @ vec.T
        self.nocc = self.mol.nelectron // 2
        self.dm = np.asarray(self.mf.make_rdm1())
        self.localise()

    def energy_and_fock(self, occupied):
        """occupied: orthonormal columns in the Loewdin basis."""
        coeff = self.inv_half @ occupied
        dm = 2 * coeff @ coeff.T
        tagged = lib.tag_array(dm, mo_coeff=coeff,
                               mo_occ=np.full(coeff.shape[1], 2.0))
        vj, vk = self.mf.get_jk(self.mol, tagged, hermi=1)
        veff = np.asarray(vj) - 0.5 * np.asarray(vk)
        energy = (np.sum(dm * self.hcore) + 0.5 * np.sum(dm * veff)
                  + self.mol.energy_nuc())
        fock = self.inv_half @ (self.hcore + veff) @ self.inv_half
        return energy, fock, dm

    def other_orbitals(self, fock, lone):
        """Lowest orbitals in the complement of the lone pair."""
        fl = fock @ lone
        g = (fock - np.outer(lone, fl) - np.outer(fl, lone)
             + (lone @ fl + 1e3) * np.outer(lone, lone))
        return np.linalg.eigh(g)[1][:, :self.nocc - 1]

    def localise(self):
        """Minimise the energy with a valence orbital of N functions only."""
        start, stop = self.mol.aoslice_by_atom()[0, 2:4]
        n_ao = np.arange(start, stop)
        occ_mo = self.mf.mo_coeff[:, :self.nocc]
        core = np.argmax(np.abs((self.half @ occ_mo)[start]))
        basis_n = np.linalg.qr(self.half[:, n_ao])[0]
        core_n = basis_n.T @ (self.half[:, n_ao] @ occ_mo[n_ao, core])
        self.q_space = basis_n @ null_space(core_n[None, :])
        labels = self.mol.ao_labels(fmt=None)
        pz = [i for i in n_ao if labels[i][2][-1] == "p"
              and labels[i][3] == "z"]
        self.pz_space = np.linalg.qr(self.half[:, pz])[0]
        occ = self.half @ occ_mo
        proj = self.pz_space.T @ occ
        lone = self.pz_space @ np.linalg.eigh(proj @ proj.T)[1][:, -1]
        fock = self.inv_half @ self.mf.get_fock() @ self.inv_half
        diis = lib.diis.DIIS()
        diis.space = 8
        old, done = 0.0, False
        for _ in range(40):
            for _ in range(15):
                others = self.other_orbitals(fock, lone)
                t = self.q_space - others @ (others.T @ self.q_space)
                c = eigh(t.T @ fock @ t, t.T @ t)[1][:, 0]
                new = self.q_space @ c
                new /= np.linalg.norm(new)
                new *= np.sign(new @ lone)
                change = np.linalg.norm(new - lone)
                lone = new
                if change < 1e-7:
                    break
            others = self.other_orbitals(fock, lone)
            occupied = np.column_stack([others, lone])
            energy, new_fock, dm = self.energy_and_fock(occupied)
            residual = new_fock - fock
            if abs(energy - old) < 1e-7 and np.abs(residual).max() < 1e-4:
                done = True
                break
            old = energy
            fock = diis.update(new_fock, xerr=residual)
        assert done, "constrained state not converged"
        self.lone, self.others = lone, others
        self.e_loc, self.dm_loc = energy, dm
        self.e_del = energy - self.energy
        self.p_weight = np.sum((self.pz_space.T @ lone) ** 2)
        assert self.e_del > -1e-6

    def group_coulomb(self, scheme):
        """Group charges and Coulomb matrix between group charge clouds."""
        mol, ngroup = self.mol, 4
        slices = mol.aoslice_by_atom()
        owner = np.zeros(mol.nao, dtype=int)
        for a in range(mol.natm):
            owner[slices[a, 2]:slices[a, 3]] = self.groups[a]
        base = self.dm if scheme == "Mulliken" else (
            self.half @ self.dm @ self.half)
        dms = []
        for g in range(ngroup):
            s = (owner == g).astype(float)
            part = 0.5 * (s[:, None] + s[None, :]) * base
            if scheme != "Mulliken":
                part = self.inv_half @ part @ self.inv_half
            dms.append(part)
        dms = np.array(dms)
        vj = np.asarray(self.mf.get_jk(mol, dms, hermi=1, with_k=False)[0])
        z, xyz = mol.atom_charges(), mol.atom_coords()
        vn = np.zeros_like(dms)
        for a in range(mol.natm):
            with mol.with_rinv_origin(xyz[a]):
                vn[self.groups[a]] -= z[a] * mol.intor("int1e_rinv")
        w = np.zeros((ngroup, ngroup))
        for a in range(ngroup):
            for b in range(a, ngroup):
                if a == b:
                    w[a, a] = (0.5 * np.sum(dms[a] * vj[a])
                               + np.sum(dms[a] * vn[a]))
                else:
                    w[a, b] = (np.sum(dms[a] * vj[b])
                               + np.sum(dms[a] * vn[b])
                               + np.sum(dms[b] * vn[a]))
        for i in range(mol.natm):
            for j in range(i):
                a, b = sorted((self.groups[i], self.groups[j]))
                w[a, b] += z[i] * z[j] / np.linalg.norm(xyz[i] - xyz[j])
        charge = np.array([z[self.groups == g].sum()
                           - np.sum(dms[g] * self.overlap)
                           for g in range(ngroup)])
        j_full = np.asarray(self.mf.get_jk(mol, self.dm, hermi=1,
                                          with_k=False)[0])
        total = (np.sum(self.dm * mol.intor("int1e_nuc"))
                 + 0.5 * np.sum(self.dm * j_full) + mol.energy_nuc())
        assert abs(w.sum() - total) < 1e-6
        silyl = w[1, 2] + w[1, 3] + w[2, 3]
        return charge, silyl, w[0, 1:].sum()


# ---- all molecules ----
species = {"NH3": ["H"] * 3, "H2N-SiH3": ["Si", "H", "H"],
           "HN(SiH3)2": ["Si", "Si", "H"], "N(SiH3)3": ["Si"] * 3,
           "H2N-CH3": ["C", "H", "H"]}
runs = {}
for name, subs in species.items():
    tilts = (0.0, TILT / 2, TILT) if name == "N(SiH3)3" else (0.0, TILT)
    for tilt in tilts:
        runs[name, tilt] = Amine(subs, tilt)


def rise(name, attribute, tilt=TILT):
    return KJ * (getattr(runs[name, tilt], attribute)
                 - getattr(runs[name, 0.0], attribute))


# with only s functions on H, planar ammonia has its lone pair purely on N
assert abs(runs["NH3", 0.0].e_del) < 2e-6
for name in species:
    assert runs[name, 0.0].p_weight > 0.9

# allowed random changes of the constrained state must raise its energy
probe = runs["H2N-SiH3", TILT]
rng = np.random.default_rng(4)
space = np.column_stack([probe.others, probe.lone])
empty = null_space(space.T)
smallest_rise = np.inf
for _ in range(4):
    g = rng.normal(size=probe.q_space.shape[1])
    g /= np.linalg.norm(g)
    rot = rng.normal(size=(empty.shape[1], probe.nocc - 1))
    rot /= np.linalg.norm(rot)
    for step in (0.02, -0.02):
        n_try = probe.lone + step * probe.q_space @ g
        n_try /= np.linalg.norm(n_try)
        b_try = probe.others + step * empty @ rot
        trial = np.linalg.qr(np.column_stack([n_try, b_try]))[0]
        e_try = probe.energy_and_fock(trial)[0]
        smallest_rise = min(smallest_rise, e_try - probe.e_loc)
assert smallest_rise > 0

# direction of the preference, and the single-silyl control
full = {name: rise(name, "energy") for name in species}
local = {name: rise(name, "e_loc") for name in species}
assert full["NH3"] < 0 and full["H2N-CH3"] < 0 < full["N(SiH3)3"]
assert full["H2N-SiH3"] > max(full["NH3"], full["H2N-CH3"])

# ---- output ----
print("Inputs: N-H %.2f, N-C %.2f, N-Si %.2f, C-H %.2f, Si-H %.2f angstrom"
      % (N_BOND["H"], N_BOND["C"], N_BOND["Si"], H_BOND["C"], H_BOND["Si"]))
angle = np.degrees(np.arccos(1 - 1.5 * np.cos(np.radians(TILT)) ** 2))
axis_a, axis_b = [build_amine(["Si"] * 3, TILT)[0][i][1] for i in (1, 5)]
direct = np.degrees(np.arccos(axis_a @ axis_b / N_BOND["Si"] ** 2))
assert abs(angle - direct) < 1e-8
print("Bond angle at N for tilt %.0f deg: %.2f deg" % (TILT, angle))
print("Energies in kJ/mol; dE = E(%.0f deg) - E(0); loc = one valence orbital on N only"
      % TILT)
print("molecule    dE      dE_loc  E_del(0)  E_del(%.0f)  n p-weight(%.0f)"
      % (TILT, TILT))
for name in species:
    flat, bent = runs[name, 0.0], runs[name, TILT]
    print("%-10s %7.2f %7.2f %8.2f %9.2f %10.3f" % (
        name, full[name], local[name], KJ * flat.e_del, KJ * bent.e_del,
        bent.p_weight))
print("Smallest energy rise in random trials: %.4f kJ/mol"
      % (KJ * smallest_rise))

print("Counting silyl groups (kJ/mol): one-group, pair, triple effect on dE")
for label, d in (("full", full), ("loc", local)):
    d0, d1, d2, d3 = [d[k] for k in ("NH3", "H2N-SiH3", "HN(SiH3)2",
                                     "N(SiH3)3")]
    print("  %-5s %8.2f %8.2f %8.2f ; total shift from NH3 %8.2f" % (
        label, d1 - d0, d2 - 2 * d1 + d0, d3 - 3 * d2 + 3 * d1 - d0, d3 - d0))

print("N(SiH3)3 scan (kJ/mol): tilt/deg, dE, dE_loc, E_del(0)-E_del(t)")
for tilt in (0.0, TILT / 2, TILT):
    print("  %4.0f %8.2f %8.2f %8.2f" % (
        tilt, rise("N(SiH3)3", "energy", tilt),
        rise("N(SiH3)3", "e_loc", tilt), -rise("N(SiH3)3", "e_del", tilt)))

print("Group Coulomb energies of N(SiH3)3, change from planar (kJ/mol)")
print("scheme    tilt/deg  q(SiH3)/e  silyl-silyl  N-silyl")
planar_charge = {}
for scheme in ("Mulliken", "Loewdin"):
    ref = None
    for tilt in (0.0, TILT / 2, TILT):
        q, ss, ns = runs["N(SiH3)3", tilt].group_coulomb(scheme)
        if ref is None:
            ref = (ss, ns)
            planar_charge[scheme] = q[1:].mean()
            print("  %s planar values: silyl-silyl %.1f, N-silyl %.1f kJ/mol"
                  % (scheme, KJ * ss, KJ * ns))
        print("%-9s %5.0f %11.3f %11.2f %10.2f" % (
            scheme, tilt, q[1:].mean(), KJ * (ss - ref[0]),
            KJ * (ns - ref[1])))


def point_energy(q, tilt_deg):
    """Three equal charges at the silicon positions, kJ/mol."""
    return (np.sqrt(3) * (q * const.e) ** 2 * const.N_A / 1000
            / (4 * np.pi * const.epsilon_0 * N_BOND["Si"] * const.angstrom
               * np.cos(np.radians(tilt_deg))))


for scheme, q in planar_charge.items():
    sites = [x for s, x in build_amine(["Si"] * 3, TILT)[0] if s == "Si"]
    pair_sum = sum(1 / np.linalg.norm(sites[i] - sites[j])
                   for i in range(3) for j in range(i))
    explicit = (pair_sum / const.angstrom * (q * const.e) ** 2 * const.N_A
                / (4000 * np.pi * const.epsilon_0))
    assert np.isclose(explicit, point_energy(q, TILT), rtol=1e-10)
    exact = point_energy(q, TILT) - point_energy(q, 0)
    small = point_energy(q, 0) * np.radians(TILT) ** 2 / 2
    print("Point charges, %s q: U(0) %.2f, rise %.2f, quadratic %.2f kJ/mol"
          % (scheme, point_energy(q, 0), exact, small))

# leading eigenvector of the density change in planar trisilylamine: a mixture
# of donor and acceptor, so its eigenvalue is not the charge transferred
tsa = runs["N(SiH3)3", 0.0]
difference = tsa.half @ (tsa.dm - tsa.dm_loc) @ tsa.half
gain, modes = np.linalg.eigh(difference)
weight = modes[:, -1] ** 2
share = {"N": 0.0, "Si s,p": 0.0, "Si d": 0.0, "H": 0.0}
for value, (_, element, shell, _) in zip(weight,
                                        tsa.mol.ao_labels(fmt=None)):
    key = element
    if element == "Si":
        key = "Si d" if "d" in shell else "Si s,p"
    share[key] += value
print("Leading density-change eigenvector (donor-acceptor mixture): eigenvalue %.4f" % gain[-1])
print("  its Loewdin weights: " + ", ".join(
    "%s %.3f" % item for item in share.items()))

# size of the neglected electron correlation
corr = []
for tilt in (0.0, TILT):
    mp2 = dfmp2.DFMP2(runs["N(SiH3)3", tilt].mf)
    mp2.verbose = 0
    mp2.kernel()
    corr.append(mp2.e_corr)
shift = KJ * (corr[1] - corr[0])
print("MP2 correction to dE of N(SiH3)3: %.2f kJ/mol; dE(MP2) %.2f kJ/mol"
      % (shift, full["N(SiH3)3"] + shift))
print("OK")
```

Printed output:

```
Inputs: N-H 1.00, N-C 1.45, N-Si 1.73, C-H 1.09, Si-H 1.48 angstrom
Bond angle at N for tilt 18 deg: 110.90 deg
Energies in kJ/mol; dE = E(18 deg) - E(0); loc = one valence orbital on N only
molecule    dE      dE_loc  E_del(0)  E_del(18)  n p-weight(18)
NH3         -25.92  -23.86    -0.00      2.06      0.710
H2N-SiH3      0.72   -7.01    35.94     28.21      0.685
HN(SiH3)2    21.79   11.47    59.36     49.04      0.539
N(SiH3)3     43.43   32.06    73.88     62.51      0.123
H2N-CH3     -24.67  -31.01    24.51     18.17      0.660
Smallest energy rise in random trials: 17.6355 kJ/mol
Counting silyl groups (kJ/mol): one-group, pair, triple effect on dE
  full     26.64    -5.57     6.15 ; total shift from NH3    69.35
  loc      16.85     1.62     0.50 ; total shift from NH3    55.92
N(SiH3)3 scan (kJ/mol): tilt/deg, dE, dE_loc, E_del(0)-E_del(t)
     0     0.00     0.00    -0.00
     9     9.22     5.25     3.97
    18    43.43    32.06    11.37
Group Coulomb energies of N(SiH3)3, change from planar (kJ/mol)
scheme    tilt/deg  q(SiH3)/e  silyl-silyl  N-silyl
  Mulliken planar values: silyl-silyl 455.3, N-silyl -3121.1 kJ/mol
Mulliken      0       0.382        0.00       0.00
Mulliken      9       0.376       12.23      39.71
Mulliken     18       0.361       50.52     127.90
  Loewdin planar values: silyl-silyl 19.5, N-silyl -459.8 kJ/mol
Loewdin       0       0.253        0.00       0.00
Loewdin       9       0.250       32.56      22.26
Loewdin      18       0.244       98.65      48.98
Point charges, Mulliken q: U(0) 203.35, rise 10.46, quadratic 10.04 kJ/mol
Point charges, Loewdin q: U(0) 89.20, rise 4.59, quadratic 4.40 kJ/mol
Leading density-change eigenvector (donor-acceptor mixture): eigenvalue 0.2573
  its Loewdin weights: N 0.209, Si s,p 0.368, Si d 0.319, H 0.104
MP2 correction to dE of N(SiH3)3: -9.68 kJ/mol; dE(MP2) 33.75 kJ/mol
OK
```
